# Hot-spot temperature of a nanosheet transistor: weak gate cooling and first correction: verification in Python

```python
"""Hot-spot temperature rise of one nanosheet transistor.
Result under test: rise = Q / (G_S + G_D + G_g), a lower bound within the model,
with Q / (G_S + G_D) as upper bound and relative error of second order in g.
Q: power; G_S, G_D: source and drain path conductances, sheet part included;
G_g: gate term from the linear profile phi; g: insulator conductance per length;
R_S, R_D, R_G: resistances from source end, drain end and gate metal to ambient.
Internal units: nm, microwatt, kelvin. 1 W/(m K) = 1e-3 microwatt/(nm K).
The reference is a direct solution of the discretized heat balance.
"""
import numpy as np
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve


def path_terms(length, a, kA, g, RS, RD, RG):
    """Source, drain and gate terms of the three-path estimate."""
    b = length - a
    GS, GD = 1 / (RS + a / kA), 1 / (RD + b / kA)
    aS, aD = RS * GS, RD * GD
    m1 = a * (1 + aS) / 2 + b * (1 + aD) / 2
    m2 = a * (1 + aS + aS**2) / 3 + b * (1 + aD + aD**2) / 3
    GG = g * m2 - (g * m1)**2 / (g * length + 1 / RG)
    return np.array([GS, GD, GG])


def isothermal_conductance(length, g, RS, RD, RG):
    return 1 / RS + 1 / RD + 1 / (RG + 1 / (g * length))


def heat_matrix(length, kA, g, RS, RD, RG, n=400):
    """Heat balance on n+1 sheet nodes; the last node is the gate metal."""
    dx = length / n
    M = np.zeros((n + 2, n + 2))
    for i in range(n):
        c = kA / dx
        M[i, i] += c
        M[i + 1, i + 1] += c
        M[i, i + 1] -= c
        M[i + 1, i] -= c
    for i in range(n + 1):
        c = g * dx * (0.5 if i in (0, n) else 1.0)
        M[i, i] += c
        M[-1, -1] += c
        M[i, -1] -= c
        M[-1, i] -= c
    M[0, 0] += 1 / RS
    M[n, n] += 1 / RD
    M[-1, -1] += 1 / RG
    return M


def point_heating(length, a, kA, g, RS, RD, RG, n=400):
    """Temperature profile per unit power, and index of the heated node."""
    hot = int(round(a / length * n))
    assert abs(hot * length / n - a) < 1e-9 * length
    load = np.zeros(n + 2)
    load[hot] = 1.0
    return np.linalg.solve(heat_matrix(length, kA, g, RS, RD, RG, n), load), hot


def insulator_2d(width, thick, tox, kox, r, h):
    """Conductance per length of the full wrap, from a quarter section."""
    nx, ny = int(round((width / 2 + tox) / h)), int(round((thick / 2 + tox) / h))
    ni, nj = int(round(width / 2 / h)), int(round(thick / 2 / h))
    index = -np.ones((nx, ny), dtype=int)
    cells = [(i, j) for i in range(nx) for j in range(ny) if i >= ni or j >= nj]
    for p, (i, j) in enumerate(cells):
        index[i, j] = p
    edge = h / (h / (2 * kox) + r)
    diagonal, load = np.zeros(len(cells)), np.zeros(len(cells))
    rows, cols, vals = [], [], []
    for p, (i, j) in enumerate(cells):
        for u, v in ((i + 1, j), (i - 1, j), (i, j + 1), (i, j - 1)):
            if u < 0 or v < 0:
                continue  # symmetry plane, no heat flow
            if u >= nx or v >= ny:
                diagonal[p] += edge  # gate metal at zero
            elif index[u, v] < 0:
                diagonal[p] += edge  # sheet surface at one
                load[p] += edge
            else:
                diagonal[p] += kox
                rows.append(p)
                cols.append(index[u, v])
                vals.append(-kox)
    every = list(range(len(cells)))
    M = coo_matrix((vals + list(diagonal), (rows + every, cols + every))).tocsr()
    T = spsolve(M, load)
    return 4 * np.sum(load * (1 - T))


# Model parameters
length, width, thick, a = 20.0, 40.0, 5.0, 15.0
k_si, kox_si, tox, r_si = 20.0, 1.0, 2.0, 5e-9
RS = RD = RG = 5.0
current, voltage = 40.0, 0.7
k, kox, r = k_si * 1e-3, kox_si * 1e-3, r_si * 1e12
Q = current * voltage
kA = k * width * thick
perimeter = 2 * (width + thick)
r_total = tox / kox + 2 * r
g = perimeter / r_total
pars = (length, a, kA, g, RS, RD, RG)

# Estimate against the numerical heat balance
terms = path_terms(*pars)
estimate = Q / terms.sum()
upper = Q / terms[:2].sum()
isothermal = Q / isothermal_conductance(length, g, RS, RD, RG)
profile, hot = point_heating(*pars)
profile = Q * profile
rise = profile[hot]
fine, hot_fine = point_heating(*pars, n=800)
assert abs(Q * fine[hot_fine] / rise - 1) < 1e-5
assert estimate < rise < upper
assert isothermal < rise
flows = np.array([profile[0] / RS, profile[-2] / RD, profile[-1] / RG])
assert abs(flows.sum() / Q - 1) < 1e-9

# Bounds for widely varied parameters; 1e-5 allows for the grid error
rng = np.random.default_rng(4)
for _ in range(40):
    f = 10 ** rng.uniform(-1, 1, 5)
    a_try = length * rng.integers(0, 201) / 200
    trial = (length, a_try, kA * f[0], g * f[1], RS * f[2], RD * f[3], RG * f[4])
    t = path_terms(*trial)
    y, m = point_heating(*trial, n=200)
    assert t[2] > 0
    assert 1 / t.sum() <= y[m] * (1 + 1e-5)
    assert y[m] <= (1 + 1e-5) / t[:2].sum()
    assert 1 / isothermal_conductance(length, *trial[3:]) <= y[m] * (1 + 1e-5)

# Second-order error: halving a weak gate coupling quarters the error
errors = []
for s in (0.02, 0.01):
    weak = (length, a, kA, g * s, RS, RD, RG)
    y, m = point_heating(*weak)
    errors.append(1 - 1 / (path_terms(*weak).sum() * y[m]))
error_ratio = errors[0] / errors[1]
assert abs(error_ratio - 4) < 0.2

# Corners of the wrapped insulator
g_coarse = insulator_2d(width, thick, tox, kox, r, 0.25)
g_corner = insulator_2d(width, thick, tox, kox, r, 0.1)
assert abs(g_coarse / g_corner - 1) < 0.005
assert g < g_corner < g * (perimeter + 8 * tox) / perimeter
y, m = point_heating(length, a, kA, g_corner, RS, RD, RG)
rise_corner = Q * y[m]
assert rise_corner < rise

# Spread heating and the largest self-response
response = np.linalg.inv(heat_matrix(length, kA, g, RS, RD, RG))[:-1, :-1]
self_response = np.diag(response)
assert np.all(response <= self_response[None, :] * (1 + 1e-10))
weights = np.ones(len(response))
weights[[0, -1]] = 0.5
uniform = Q * response @ (weights / weights.sum())
largest = Q * self_response.max()
assert uniform.max() < largest
x = np.linspace(0, length, len(response))

print(f"sheet length, width, thickness: {length:.0f}, {width:.0f}, {thick:.0f} nm")
print(f"heat source distance from source end: {a:.0f} nm")
print(f"sheet conductivity: {k_si:.0f} W/(m K)")
print(f"insulator thickness: {tox:.0f} nm")
print(f"insulator conductivity: {kox_si:.0f} W/(m K)")
print(f"resistance of each interface: {r_si:.1e} m^2 K/W = {r:.0f} nm^2 K/uW")
print(f"R_S, R_D, R_G: {RS:.1f}, {RD:.1f}, {RG:.1f} K/uW")
print(f"current: {current:.0f} uA, voltage: {voltage:.1f} V, power: {Q:.1f} uW")
print(f"k A: {kA:.3f} uW nm/K")
print(f"sheet perimeter: {perimeter:.0f} nm")
print(f"film part of insulator resistance: {tox / kox:.0f} nm^2 K/uW")
print(f"film plus interfaces: {r_total:.0f} nm^2 K/uW")
print(f"g: {g:.5f} uW/(nm K), g L: {g * length:.4f} uW/K")
print(f"decay length: {np.sqrt(kA / g):.2f} nm")
print(f"Biot number through half thickness: {thick / (2 * k) / r_total:.4f}")
aS, aD = RS * terms[0], RD * terms[1]
b = length - a
m1 = a * (1 + aS) / 2 + b * (1 + aD) / 2
m2 = a * (1 + aS + aS**2) / 3 + b * (1 + aD + aD**2) / 3
print(f"sheet resistance to source, drain end: {a / kA:.3f}, {b / kA:.3f} K/uW")
print(f"alpha_S, alpha_D: {aS:.4f}, {aD:.4f}")
print(f"m1, m2: {m1:.3f}, {m2:.3f} nm")
print("G_S, G_D, G_g: " + ", ".join(f"{v:.4f}" for v in terms) + " uW/K")
print(f"sum of the three terms: {terms.sum():.4f} uW/K")
print(f"three-path estimate of rise: {estimate:.2f} K")
print(f"numerical rise in the model: {rise:.2f} K")
print(f"estimate below numerical rise by: {100 * (1 - estimate / rise):.2f} %")
print(f"upper bound without gate path: {upper:.2f} K")
print(f"isothermal-sheet estimate: {isothermal:.2f} K")
print(f"numerical rise at source end: {profile[0]:.2f} K")
print(f"numerical rise at drain end: {profile[-2]:.2f} K")
print(f"numerical rise of gate metal: {profile[-1]:.2f} K")
print("heat flow to source, drain, gate: "
      + ", ".join(f"{v:.2f}" for v in flows) + " uW")
print("heat-flow shares: " + ", ".join(f"{100*v/Q:.1f}" for v in flows) + " %")
print("shares of conductance terms: "
      + ", ".join(f"{100*v/terms.sum():.1f}" for v in terms) + " %")
print(f"error ratio on halving weak g: {error_ratio:.3f}")
print(f"g with corners: {g_corner:.5f} uW/(nm K)")
print(f"corner increase of g: {100 * (g_corner / g - 1):.2f} %")
print(f"numerical rise with corners: {rise_corner:.2f} K")
for position in (0.0, 10.0, 20.0):
    e = Q / path_terms(length, position, kA, g, RS, RD, RG).sum()
    node = int(round(position / length * (len(x) - 1)))
    print(f"heat at {position:.0f} nm: estimate {e:.2f} K, "
          f"numerical {Q * self_response[node]:.2f} K")
print(f"uniform heating, peak rise: {uniform.max():.2f} K")
print(f"uniform heating, peak position: {x[uniform.argmax()]:.2f} nm")
print(f"largest point-source rise: {largest:.2f} K")
print(f"position of largest point-source rise: {x[self_response.argmax()]:.2f} nm")
print("checks complete")
```

Output:

```
sheet length, width, thickness: 20, 40, 5 nm
heat source distance from source end: 15 nm
sheet conductivity: 20 W/(m K)
insulator thickness: 2 nm
insulator conductivity: 1 W/(m K)
resistance of each interface: 5.0e-09 m^2 K/W = 5000 nm^2 K/uW
R_S, R_D, R_G: 5.0, 5.0, 5.0 K/uW
current: 40 uA, voltage: 0.7 V, power: 28.0 uW
k A: 4.000 uW nm/K
sheet perimeter: 90 nm
film part of insulator resistance: 2000 nm^2 K/uW
film plus interfaces: 12000 nm^2 K/uW
g: 0.00750 uW/(nm K), g L: 0.1500 uW/K
decay length: 23.09 nm
Biot number through half thickness: 0.0104
sheet resistance to source, drain end: 3.750, 1.250 K/uW
alpha_S, alpha_D: 0.5714, 0.8000
m1, m2: 16.286, 13.556 nm
G_S, G_D, G_g: 0.1143, 0.1600, 0.0590 uW/K
sum of the three terms: 0.3333 uW/K
three-path estimate of rise: 84.00 K
numerical rise in the model: 84.43 K
estimate below numerical rise by: 0.51 %
upper bound without gate path: 102.08 K
isothermal-sheet estimate: 57.65 K
numerical rise at source end: 44.82 K
numerical rise at drain end: 66.72 K
numerical rise of gate metal: 28.46 K
heat flow to source, drain, gate: 8.96, 13.34, 5.69 uW
heat-flow shares: 32.0, 47.7, 20.3 %
shares of conductance terms: 34.3, 48.0, 17.7 %
error ratio on halving weak g: 3.920
g with corners: 0.00792 uW/(nm K)
corner increase of g: 5.65 %
numerical rise with corners: 83.97 K
heat at 0 nm: estimate 79.70 K, numerical 80.41 K
heat at 10 nm: estimate 85.48 K, numerical 85.82 K
heat at 20 nm: estimate 79.70 K, numerical 80.41 K
uniform heating, peak rise: 69.81 K
uniform heating, peak position: 10.00 nm
largest point-source rise: 85.82 K
position of largest point-source rise: 10.00 nm
checks complete
```
